# Choosing a lattice topological charge: signed spherical triangles and singular spins: a numerical check

```python
"""Lattice topological charge from signed spherical-triangle areas.

Result under test: for unit spins on a closed oriented triangulated surface,
with no two neighbours exactly antipodal,
    Q = sum(Omega) / (4 pi),  Omega = 2 atan2(N, D),
    N = a.(b x c),  D = 1 + a.b + b.c + c.a,
is an integer, and it can change during a continuous motion only when some
triangle becomes singular (N = 0 and D <= 0: origin inside the flat triangle
a, b, c). For a shrinking skyrmion with polar angle pi (1 - r/R)
and its centre strictly inside a triangle, the critical radius R solves
sum_i lam_i r_i cot(pi r_i / R) = 0, where lam_i and r_i are barycentric
weights and corner distances of the centre in that triangle.
Spins are dimensionless; lengths are in lattice constants.
"""
import numpy as np
from scipy.optimize import brentq

rng = np.random.default_rng(12)
PI = np.pi


def dot(a, b):
    return np.sum(a * b, axis=-1)


def triple(a, b, c):
    return dot(a, np.cross(b, c))


def denominator(a, b, c):
    return 1 + dot(a, b) + dot(b, c) + dot(c, a)


def area(a, b, c):
    return 2 * np.arctan2(triple(a, b, c), denominator(a, b, c))


def unit(v):
    return v / np.linalg.norm(v, axis=-1, keepdims=True)


def corners(s):
    """Corner spins of all anticlockwise triangles of the periodic lattice."""
    right = np.roll(s, -1, axis=-3)
    up = np.roll(s, -1, axis=-2)
    diag = np.roll(right, -1, axis=-2)
    flat = s.shape[:-3] + (-1, 3)

    def join(x, y):
        return np.concatenate([x.reshape(flat), y.reshape(flat)], axis=-2)
    return join(s, s), join(right, diag), join(diag, up)


def charge(s):
    return np.sum(area(*corners(s)), axis=-1) / (4 * PI)


def covering_number(a, b, c, p):
    """Signed number of spherical triangles containing direction p."""
    sign = np.sign(triple(a, b, c))
    inside = ((np.sign(triple(p, b, c)) == sign)
              & (np.sign(triple(a, p, c)) == sign)
              & (np.sign(triple(a, b, p)) == sign))
    return np.sum(sign * inside, axis=-1)


def hull_distance(a, b, c):
    """Distance from the origin to the flat triangle a, b, c."""
    edge = np.minimum(np.linalg.norm(a + b, axis=-1),
                      np.linalg.norm(b + c, axis=-1))
    edge = np.minimum(edge, np.linalg.norm(c + a, axis=-1)) / 2
    bc, ca, ab = np.cross(b, c), np.cross(c, a), np.cross(a, b)
    m = bc + ca + ab
    size = np.linalg.norm(m, axis=-1)
    inside = ((dot(m, bc) > 0) & (dot(m, ca) > 0) & (dot(m, ab) > 0)
              & (size > 1e-10))
    plane = np.abs(dot(a, bc)) / np.where(size > 1e-10, size, 1.0)
    return np.where(inside, plane, edge)


# --- area formula against direct surface quadrature, with D < 0 -------------
polar = np.radians(80.0)
az = np.radians([0.0, 120.0, 240.0])
tri = np.stack([np.sin(polar) * np.cos(az), np.sin(polar) * np.sin(az),
                np.cos(polar) * np.ones(3)], axis=-1)
x, w = np.polynomial.legendre.leggauss(160)
x, w = (x + 1) / 2, w / 2
u = x[:, None]
v = (1 - u) * x[None, :]
r = (tri[0] + u[..., None] * (tri[1] - tri[0])
     + v[..., None] * (tri[2] - tri[0]))
quad = np.sum(w[:, None] * w[None, :] * (1 - u) * triple(*tri)
              / np.linalg.norm(r, axis=-1) ** 3)
assert denominator(*tri) < 0
assert abs(quad - area(*tri)) < 1e-7
plain = 2 * np.arctan(triple(*tri) / denominator(*tri))
assert abs(quad - plain - 2 * PI) < 1e-7
print("TEST TRIANGLE: polar angle 80 deg, azimuths 0, 120, 240 deg")
print(f"N = {triple(*tri):.6f}, D = {denominator(*tri):.6f}")
print(f"area by quadrature = {quad:.8f} sr")
print(f"area by atan2      = {area(*tri):.8f} sr")
print(f"plain arctangent   = {plain:.8f} sr")

# --- spin-1/2 overlap product ----------------------------------------------
for _ in range(50):
    t3 = unit(rng.normal(size=(3, 3)))
    z = [np.array([1 + n[2], n[0] + 1j * n[1]]) / np.sqrt(2 * (1 + n[2]))
         for n in t3]
    loop = np.vdot(z[0], z[1]) * np.vdot(z[1], z[2]) * np.vdot(z[2], z[0])
    assert abs(loop - (denominator(*t3) + 1j * triple(*t3)) / 4) < 1e-10

# --- integer value and degree for random spins; open patch for contrast -----
pole = unit(np.array([0.31, -0.52, 0.77]))
random_spins = unit(rng.normal(size=(200, 6, 6, 3)))
q_random = charge(random_spins)
assert np.max(np.abs(q_random - np.round(q_random))) < 1e-10
assert np.array_equal(np.round(q_random),
                      covering_number(*corners(random_spins), pole))
all_areas = area(*corners(random_spins)).reshape(200, 2, 6, 6)
q_open = np.sum(all_areas[:, :, :5, :5], axis=(1, 2, 3)) / (4 * PI)
open_error = np.max(np.abs(q_open - np.round(q_open)))
assert open_error > 0.1
print("RANDOM SPINS: 200 configurations on a 6 x 6 torus")
print(f"Q ranges from {q_random.min():.0f} to {q_random.max():.0f}")
print("largest distance of Q from an integer, torus: "
      f"{np.max(np.abs(q_random - np.round(q_random))):.1e}")
print(f"same for the open 6 x 6 patch: {open_error:.3f}")

# --- coplanar spins: geometry of the singular set ---------------------------
ang = np.sort(rng.uniform(0, 2 * PI, size=(2000, 3)), axis=1)
gaps = np.stack([ang[:, 1] - ang[:, 0], ang[:, 2] - ang[:, 1],
                 2 * PI - ang[:, 2] + ang[:, 0]], axis=1)
frame = np.linalg.qr(rng.normal(size=(3, 3)))[0]
cop = (np.cos(ang)[..., None] * frame[0] + np.sin(ang)[..., None] * frame[1])
ca_, cb_, cc_ = cop[:, 0], cop[:, 1], cop[:, 2]
d_cop = denominator(ca_, cb_, cc_)
assert np.allclose(d_cop, -4 * np.prod(np.cos(gaps / 2), axis=1), atol=1e-12)
singular = d_cop < 0
assert np.array_equal(singular, gaps.max(axis=1) < PI)
assert np.array_equal(singular, hull_distance(ca_, cb_, cc_) < 1e-11)
least_dot = np.minimum(np.minimum(dot(ca_, cb_), dot(cb_, cc_)),
                       dot(cc_, ca_))
assert np.all(least_dot[singular] <= -0.5 + 1e-12)

# --- random continuous motion: covering number against singular crossings ---
start = unit(rng.normal(size=(6, 6, 3)))
other = rng.normal(size=(6, 6, 3))
other = unit(other - dot(other, start)[..., None] * start)
times = np.linspace(0, 1, 4001)
cs, sn = np.cos(PI * times), np.sin(PI * times)
moving = (cs[:, None, None, None] * start + sn[:, None, None, None] * other)
mov_corners = corners(moving)
n_path = triple(*mov_corners)
q_path = covering_number(*mov_corners, pole)
start_c, other_c = corners(start), corners(other)


def triangle_at(t, k):
    return [np.cos(PI * t) * p[k] + np.sin(PI * t) * q[k]
            for p, q in zip(start_c, other_c)]


jumps = np.zeros(len(times))
harmless = crossings = 0
for step, k in np.argwhere(n_path[:-1] * n_path[1:] < 0):
    root = brentq(lambda t: triple(*triangle_at(t, k)),
                  times[step], times[step + 1], xtol=1e-14)
    if denominator(*triangle_at(root, k)) < 0:
        jumps[step + 1] += np.sign(n_path[step + 1, k])
        crossings += 1
    else:
        harmless += 1
assert crossings > 0 and harmless > 0
assert np.array_equal(q_path, q_path[0] + np.cumsum(jumps))
print("RANDOM MOTION: 6 x 6 torus, each spin turns by 180 deg")
print(f"Q at start = {q_path[0]:.0f}, at end = {q_path[-1]:.0f}, "
      f"least = {q_path.min():.0f}, greatest = {q_path.max():.0f}")
print(f"sign changes of N with D > 0 (no jump): {harmless}")
print(f"sign changes of N with D < 0 (jump):    {crossings}")
print(f"sum of signed jumps = {jumps.sum():.0f}")

# --- antipodal edge on a tetrahedron: Q may or may not change ---------------
print("ANTIPODAL EDGE: a up, c passes through down, b and d on equator")
changes = []
for az_b, az_d in [(-60.0, 60.0), (60.0, 120.0)]:
    pb, pd = np.radians([az_b, az_d])
    a = np.array([0.0, 0.0, 1.0])
    b = np.array([np.cos(pb), np.sin(pb), 0.0])
    d = np.array([np.cos(pd), np.sin(pd), 0.0])
    faces = []
    for eps in (-1e-6, 1e-6):
        c = np.array([np.sin(eps), 0.0, -np.cos(eps)])
        faces.append([area(a, b, c), area(a, c, d),
                      area(a, d, b), area(b, d, c)])
    faces = np.array(faces) / (4 * PI)
    q_two = faces.sum(axis=1)
    assert np.allclose(q_two, np.round(q_two), atol=1e-9)
    assert np.allclose(np.abs(faces[1, :2] - faces[0, :2]), 0.5, atol=1e-5)
    changes.append(abs(round(q_two[1] - q_two[0])))
    print(f"azimuths b, d = {az_b:.0f}, {az_d:.0f} deg: |Q| before = "
          f"{abs(q_two[0]):.0f}, after = {abs(q_two[1]):.0f}")
    print("  changes of Omega/4pi in the two faces at the edge: "
          f"{faces[1, 0] - faces[0, 0]:+.4f}, {faces[1, 1] - faces[0, 1]:+.4f}")
assert changes == [1, 0]

# --- shrinking skyrmion -----------------------------------------------------
L, SITE = 16, 8
gx, gy = np.meshgrid(np.arange(L), np.arange(L), indexing="ij")


def skyrmion(radius, offset, helicity=0.0):
    dx, dy = gx - SITE - offset[0], gy - SITE - offset[1]
    dist = np.hypot(dx, dy)
    theta = np.where(dist < radius, PI * (1 - dist / radius), 0.0)
    phi = np.arctan2(dy, dx) + helicity
    return np.stack([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)], axis=-1)


cell = np.array([[0.0, 0.0], [1.0, 0.0], [1.0, 1.0]])


def critical_radius(weights):
    """Root of the cotangent condition, and the corner distances."""
    dist = np.linalg.norm(cell - weights @ cell, axis=1)
    root = brentq(lambda R: np.sum(weights * dist / np.tan(PI * dist / R)),
                  dist.max() * (1 + 1e-6), 6.0, xtol=1e-13)
    return root, dist


def radius_by_bisection(offset, low, helicity=0.0):
    high = 6.0
    assert round(charge(skyrmion(high, offset, helicity))) == -1
    assert round(charge(skyrmion(low, offset, helicity))) == 0
    for _ in range(45):
        mid = (low + high) / 2
        if round(charge(skyrmion(mid, offset, helicity))) == -1:
            high = mid
        else:
            low = mid
    return (low + high) / 2


for _ in range(6):
    lam = 0.1 + 0.7 * rng.dirichlet([1, 1, 1])
    root, dist = critical_radius(lam)
    found = radius_by_bisection(lam @ cell, dist.max() * 1.0001,
                                rng.uniform(0, 2 * PI))
    assert abs(root - found) < 1e-8

lam = np.array([0.4, 0.3, 0.3])
centre = lam @ cell
r_crit, dist = critical_radius(lam)
r_bis = radius_by_bisection(centre, dist.max() * 1.0001)
assert abs(r_crit - r_bis) < 1e-8
scan = np.array([round(charge(skyrmion(R, centre)))
                 for R in np.linspace(6.0, 0.3, 400)])
assert np.count_nonzero(np.diff(scan)) == 1
print(f"SKYRMION: {L} x {L} torus, centre offset = "
      f"({centre[0]:.1f}, {centre[1]:.1f}) lattice constants")
print("barycentric weights = " + ", ".join(f"{q:.1f}" for q in lam))
print("corner distances = " + ", ".join(f"{q:.6f}" for q in dist)
      + " lattice constants")
print(f"critical R, cotangent condition = {r_crit:.9f} lattice constants")
print(f"critical R, bisection on Q      = {r_bis:.9f} lattice constants")
print("corner polar angles at critical R = "
      + ", ".join(f"{180 * (1 - q / r_crit):.3f}" for q in dist) + " deg")
print("R (lattice constants) | Q | sum N/8pi | max angle (deg) | d")
for R in (6.0, 4.0, 3.0, 2.0, 1.5, 1.2, 1.0):
    tc = corners(skyrmion(R, centre))
    q_now = np.sum(area(*tc)) / (4 * PI)
    assert abs(q_now - round(q_now)) < 1e-10
    low_dot = min(dot(tc[0], tc[1]).min(), dot(tc[1], tc[2]).min(),
                  dot(tc[2], tc[0]).min())
    print(f"{R:.1f} | {round(q_now):d} | {np.sum(triple(*tc)) / (8 * PI):.5f}"
          f" | {np.degrees(np.arccos(np.clip(low_dot, -1, 1))):.2f}"
          f" | {hull_distance(*tc).min():.5f}")

core = SITE * L + SITE
print("CORE TRIANGLE on both sides of the critical radius")
for factor in (1.01, 0.99):
    tc = corners(skyrmion(factor * r_crit, centre))
    part = area(*tc) / (4 * PI)
    n_core, d_core = triple(*tc)[core], denominator(*tc)[core]
    assert d_core < 0 and np.argmin(hull_distance(*tc)) == core
    print(f"R/Rc = {factor:.2f}: N = {n_core:+.6f}, D = {d_core:.6f}")
    print(f"  Omega/4pi core = {part[core]:+.6f}, rest = "
          f"{part.sum() - part[core]:+.6f}, Q = {round(part.sum()):d}")
    if factor > 1:
        q_plain = np.sum(np.arctan(triple(*tc) / denominator(*tc))) / (2 * PI)
        assert abs(abs(q_plain - part.sum()) - 0.5) < 1e-10
        print(f"  Q with plain arctangent = {q_plain:.6f}")

# --- safe step: spins moved by a chord below d cannot change Q --------------
spins = skyrmion(1.02 * r_crit, centre)
tc = corners(spins)
d_min = hull_distance(*tc).min()
q_before = round(charge(spins))
for _ in range(300):
    trial = unit(spins + 0.9 * d_min * unit(rng.normal(size=spins.shape)))
    chord = np.linalg.norm(trial - spins, axis=-1).max()
    if chord < d_min:
        assert round(charge(trial)) == q_before
ta, tb, tcc = tc[0][core], tc[1][core], tc[2][core]
normal = unit(np.cross(tb - ta, tcc - ta))
normal = normal * np.sign(dot(normal, ta))
print(f"SAFE STEP at R/Rc = 1.02: d = {d_min:.6f}")
outcome = []
for factor in (0.99, 1.01):
    trial = spins.copy()
    for i, j in ((0, 0), (1, 0), (1, 1)):
        trial[SITE + i, SITE + j] = unit(
            spins[SITE + i, SITE + j] - factor * d_min * normal)
    chord = np.linalg.norm(trial - spins, axis=-1).max()
    outcome.append(round(charge(trial)))
    assert (chord < d_min) == (factor < 1)
    print(f"worst-direction move, largest chord/d = {chord / d_min:.4f}: "
          f"Q = {outcome[-1]:d}")
assert outcome[0] == q_before and outcome[1] == q_before + 1

print("checks complete")
```

Output:

```
TEST TRIANGLE: polar angle 80 deg, azimuths 0, 120, 240 deg
N = 0.437547, D = -0.364308
area by quadrature = 4.53022085 sr
area by atan2      = 4.53022085 sr
plain arctangent   = -1.75296446 sr
RANDOM SPINS: 200 configurations on a 6 x 6 torus
Q ranges from -5 to 4
largest distance of Q from an integer, torus: 6.7e-15
same for the open 6 x 6 patch: 0.498
RANDOM MOTION: 6 x 6 torus, each spin turns by 180 deg
Q at start = 3, at end = -3, least = -3, greatest = 5
sign changes of N with D > 0 (no jump): 96
sign changes of N with D < 0 (jump):    30
sum of signed jumps = -6
ANTIPODAL EDGE: a up, c passes through down, b and d on equator
azimuths b, d = -60, 60 deg: |Q| before = 1, after = 0
  changes of Omega/4pi in the two faces at the edge: +0.5000, +0.5000
azimuths b, d = 60, 120 deg: |Q| before = 0, after = 0
  changes of Omega/4pi in the two faces at the edge: -0.5000, +0.5000
SKYRMION: 16 x 16 torus, centre offset = (0.6, 0.3) lattice constants
barycentric weights = 0.4, 0.3, 0.3
corner distances = 0.670820, 0.500000, 0.806226 lattice constants
critical R, cotangent condition = 1.360819513 lattice constants
critical R, bisection on Q      = 1.360819513 lattice constants
corner polar angles at critical R = 91.268, 113.863, 73.358 deg
R (lattice constants) | Q | sum N/8pi | max angle (deg) | d
6.0 | -1 | -0.90584 | 42.38 | 0.93239
4.0 | -1 | -0.79950 | 63.47 | 0.85048
3.0 | -1 | -0.66805 | 84.22 | 0.74185
2.0 | -1 | -0.39579 | 122.81 | 0.46171
1.5 | -1 | -0.17083 | 146.55 | 0.13567
1.2 | 0 | -0.09152 | 127.35 | 0.18964
1.0 | 0 | -0.03104 | 112.60 | 0.47346
CORE TRIANGLE on both sides of the critical radius
R/Rc = 1.01: N = -0.035649, D = -0.422214
  Omega/4pi core = -0.486594, rest = -0.513406, Q = -1
  Q with plain arctangent = -0.500000
R/Rc = 0.99: N = +0.036461, D = -0.431509
  Omega/4pi core = +0.486584, rest = -0.486584, Q = 0
SAFE STEP at R/Rc = 1.02: d = 0.028503
worst-direction move, largest chord/d = 0.9901: Q = -1
worst-direction move, largest chord/d = 1.0101: Q = 0
checks complete
```
